# Bond Lengthening When One Ligand Bond Becomes Two Half-Valence Bonds: test program

```python
"""
Result under test: in the bond valence model s = exp((R0 - R)/b), replacing one
bond of valence 1 by two equal bonds of valence 1/2 lengthens each by b*ln(2).
  s  : bond valence (dimensionless)      R : bond length (angstrom)
  R0 : length of a bond of valence 1     b : decay length, 0.37 angstrom
The model is also compared with Hartree-Fock geometries of H2AlCl (terminal
Al-Cl bond) and of its chlorine-bridged dimer. Optimizations work in bohr.
"""
import os
for library in ("OMP", "OPENBLAS", "MKL"):  # one core: avoid competing threads
    os.environ[library + "_NUM_THREADS"] = "1"
import numpy as np
from scipy import constants
from scipy.integrate import solve_ivp
from scipy.optimize import brentq, minimize, minimize_scalar
from pyscf import gto, lib, scf

lib.num_threads(1)
BOHR = constants.physical_constants["Bohr radius"][0] / constants.angstrom
HARTREE = constants.physical_constants["Hartree energy"][0]
b = 0.37


class MemoryStore(dict):
    """Scratch storage for the gradient code: arrays in memory, no files."""

    def __init__(self, *ignored, **ignored_options):
        super().__init__()

    def __setitem__(self, key, array):
        super().__setitem__(key, np.array(array))

    def __enter__(self):
        return self

    def __exit__(self, *ignored):
        self.clear()

    def close(self):
        self.clear()


lib.H5TmpFile = MemoryStore


def valence(length, unit_length):
    return np.exp((unit_length - length) / b)


# ---- the model: derived formula against numerical solution of the sum rule ----
elongation = b * np.log(2)
for unit_length in (1.6, 2.1, 2.7):
    for count in (2, 3, 4):
        root = brentq(lambda R: count * valence(R, unit_length) - 1,
                      unit_length - 1, unit_length + 3, xtol=1e-13)
        assert abs(root - unit_length - b * np.log(count)) < 1e-10


# Integrate the decay law and find where the valence has fallen to one half.
def half_reached(stretch, s):
    return s[0] - 0.5


decay = solve_ivp(lambda stretch, s: -s / b, (0, 1), [1.0],
                  events=half_reached, rtol=1e-10, atol=1e-12, max_step=0.02)
elongation_ode = decay.t_events[0][0]
assert abs(elongation_ode - elongation) < 1e-7
assert round(elongation, 2) == 0.26
slope_estimate = 0.5 * b
assert slope_estimate < elongation


# Unequal bridge: obtain both lengths by root finding, then average them.
def mean_elongation(share):
    stretches = [brentq(lambda x: valence(x, 0.0) - part, -1, 5, xtol=1e-13)
                 for part in (share, 1 - share)]
    return np.mean(stretches)


best = minimize_scalar(mean_elongation, bounds=(0.1, 0.8), method="bounded",
                       options={"xatol": 1e-7})
assert abs(best.x - 0.5) < 1e-4 and abs(best.fun - elongation) < 1e-8
uneven = mean_elongation(0.6)
assert abs(uneven + 0.5 * b * np.log(0.6 * 0.4)) < 1e-10


# ---- Hartree-Fock reference geometries ----
def monomer_layout(p):
    r, u, v = p
    return np.array([[0, 0, 0], [r, 0, 0], [-u, v, 0], [-u, -v, 0]], float)


def dimer_layout(p):
    a, c, u, v = p
    return np.array([[a, 0, 0], [-a, 0, 0], [0, c, 0], [0, -c, 0],
                     [a + u, 0, v], [a + u, 0, -v],
                     [-a - u, 0, v], [-a - u, 0, -v]], float)


last_density = {}  # converged density of each molecule, reused as a first guess


def energy_gradient(p, symbols, layout):
    """Energy and its derivatives with respect to the shape parameters."""
    xyz = layout(p)
    mol = gto.M(atom=[(el, tuple(x)) for el, x in zip(symbols, xyz)],
                unit="Bohr", basis="def2-svp", verbose=0)
    mf = scf.RHF(mol).density_fit()
    mf.chkfile = None
    mf.conv_tol = 1e-10
    energy = mf.kernel(dm0=last_density.get(len(symbols)))
    assert mf.converged
    last_density[len(symbols)] = mf.make_rdm1()
    cartesian = mf.nuc_grad_method().kernel()
    # The layout is linear in p, so unit vectors give its derivatives.
    slopes = [np.sum(layout(e) * cartesian) for e in np.eye(len(p))]
    return energy, np.array(slopes)


def optimize(start_angstrom, symbols, layout):
    scale = 2.0  # brings typical curvatures close to one

    def objective(x):
        energy, slopes = energy_gradient(scale * x, symbols, layout)
        return energy, scale * slopes

    found = minimize(objective, np.array(start_angstrom) / BOHR / scale,
                     jac=True, method="BFGS", options={"gtol": 4e-4})
    remaining = found.jac / scale
    assert np.max(np.abs(remaining)) < 5e-4
    return scale * found.x, remaining


mono_symbols = ["Al", "Cl", "H", "H"]
dimer_symbols = ["Al", "Al", "Cl", "Cl", "H", "H", "H", "H"]
mono, mono_slopes = optimize([2.11, 0.73, 1.39], mono_symbols, monomer_layout)
dimer, dimer_slopes = optimize([1.68, 1.63, 0.69, 1.40], dimer_symbols,
                               dimer_layout)
largest_slope = np.max(np.abs(np.concatenate([mono_slopes, dimer_slopes])))
terminal = mono[0] * BOHR
bridge = np.hypot(dimer[0], dimer[1]) * BOHR
hydride_mono = np.hypot(mono[1], mono[2]) * BOHR
hydride_dimer = np.hypot(dimer[2], dimer[3]) * BOHR
ring_angle = 2 * np.degrees(np.arctan2(dimer[1], dimer[0]))

predicted = terminal + elongation
hf_elongation = bridge - terminal
implied_valence = valence(bridge, terminal)
implied_b = hf_elongation / np.log(2)
# A rule of thumb: require the right sign and agreement within 0.1 angstrom.
assert hf_elongation > 0
assert abs(bridge - predicted) < 0.10
# The Al-H bonds should keep nearly the same length, hence the same valence.
assert abs(hydride_dimer - hydride_mono) < 0.03
hydride_valence = valence(hydride_dimer, hydride_mono)

# ---- classical thermal lengthening from Al-Cl stretching alone, AlH2 rigid ----
temperature = 400.0
step = 0.15
slope_short, slope_long = [
    energy_gradient(mono + np.array([shift, 0, 0]), mono_symbols,
                    monomer_layout)[1][0] for shift in (-step, step)]
stiffness = (slope_long - slope_short) / (2 * step)
cubic = (slope_long - 2 * mono_slopes[0] + slope_short) / step**2
kT = constants.k * temperature / HARTREE
thermal = -cubic * kT / (2 * stiffness**2) * BOHR
# Check the perturbative mean against a Boltzmann average of the same potential.
x = np.linspace(-0.6, 0.6, 4001)
weight = np.exp(-(stiffness * x**2 / 2 + cubic * x**3 / 6) / kT)
thermal_average = np.sum(x * weight) / np.sum(weight) * BOHR
assert stiffness > 0 and 0 < thermal < 0.05
assert abs(thermal - thermal_average) < 0.15 * thermal  # higher orders in kT

print("BOND VALENCE MODEL")
print(f"decay length b                         {b:.2f} angstrom")
print(f"lengthening b ln 2                     {elongation:.4f} angstrom")
print(f"same, in nm                            {elongation/10:.5f} nm")
print(f"same, from integrated decay law        {elongation_ode:.4f} angstrom")
print(f"initial-slope estimate b/2             {slope_estimate:.4f} angstrom")
print(f"three equal bonds, b ln 3              {b*np.log(3):.4f} angstrom")
print(f"mean lengthening, 0.6/0.4 split        {uneven:.4f} angstrom")
print(f"extra mean length from that split      {uneven-elongation:.4f} angstrom")
print(f"change if b changes by 0.02 angstrom   {0.02*np.log(2):.4f} angstrom")
print("HARTREE-FOCK / def2-SVP, H2AlCl AND ITS DIMER")
print(f"terminal Al-Cl, monomer                {terminal:.3f} angstrom")
print(f"bridging Al-Cl, dimer                  {bridge:.3f} angstrom")
print(f"Hartree-Fock lengthening               {hf_elongation:.3f} angstrom")
print(f"bridge length predicted by model       {predicted:.3f} angstrom")
print(f"model minus Hartree-Fock               {predicted-bridge:.3f} angstrom")
print(f"implied valence of one bridge bond     {implied_valence:.3f}")
print(f"implied valence sum at Cl              {2*implied_valence:.3f}")
print(f"b that would match Hartree-Fock        {implied_b:.3f} angstrom")
print(f"Al-H, monomer                          {hydride_mono:.3f} angstrom")
print(f"Al-H, dimer                            {hydride_dimer:.3f} angstrom")
print(f"Al-H valence in dimer (monomer = 1)    {hydride_valence:.3f}")
print(f"Cl-Al-Cl angle in dimer                {ring_angle:.1f} degrees")
print(f"largest remaining slope                {largest_slope:.1e} hartree/bohr")
print("THERMAL ESTIMATE, TERMINAL BOND")
print(f"temperature                            {temperature:.0f} K")
print(f"classical lengthening, stretch only    {thermal:.4f} angstrom")
print("all good")
```

Printed output:

```
BOND VALENCE MODEL
decay length b                         0.37 angstrom
lengthening b ln 2                     0.2565 angstrom
same, in nm                            0.02565 nm
same, from integrated decay law        0.2565 angstrom
initial-slope estimate b/2             0.1850 angstrom
three equal bonds, b ln 3              0.4065 angstrom
mean lengthening, 0.6/0.4 split        0.2640 angstrom
extra mean length from that split      0.0076 angstrom
change if b changes by 0.02 angstrom   0.0139 angstrom
HARTREE-FOCK / def2-SVP, H2AlCl AND ITS DIMER
terminal Al-Cl, monomer                2.110 angstrom
bridging Al-Cl, dimer                  2.341 angstrom
Hartree-Fock lengthening               0.231 angstrom
bridge length predicted by model       2.367 angstrom
model minus Hartree-Fock               0.026 angstrom
implied valence of one bridge bond     0.536
implied valence sum at Cl              1.072
b that would match Hartree-Fock        0.333 angstrom
Al-H, monomer                          1.567 angstrom
Al-H, dimer                            1.564 angstrom
Al-H valence in dimer (monomer = 1)    1.008
Cl-Al-Cl angle in dimer                88.4 degrees
largest remaining slope                1.4e-04 hartree/bohr
THERMAL ESTIMATE, TERMINAL BOND
temperature                            400 K
classical lengthening, stretch only    0.0040 angstrom
all good
```
